\section*{Oxygen Diffusivity and Interface Reaction Velocity from Dry-Oxidation Constants}

\section{Problem}

A silicon wafer is oxidized in dry oxygen at $1000\,^\circ\mathrm{C}$ and 760 Torr. Its oxide thickness $x$ follows the linear-parabolic law
\begin{equation}
x^2+Ax=B(t+\tau), \label{law}
\end{equation}
where $t$ is the oxidation time. Rough typical constants for a (111) surface are
\[
A=0.165\ \mu\mathrm{m},\qquad
B=0.0117\ \mu\mathrm{m}^2/\mathrm{h},\qquad
\tau=0.37\ \mathrm{h}.
\]
The solubility of oxygen in the oxide is assumed to be $C^*=5.2\times10^{16}\ \mathrm{cm^{-3}}$, counted in O$_2$ molecules. It is the concentration that the oxide would hold in equilibrium with the gas.

Find the effective diffusivity $D$ of oxygen in the oxide and the reaction velocity $k$ at the silicon interface. Neglect the resistance to transfer from the gas into the oxide, and then judge whether that neglect is justified.

One more quantity is needed: the number $N_1$ of O$_2$ molecules built into unit volume of oxide. The reaction is
\[
\mathrm{Si}+\mathrm{O_2}\rightarrow\mathrm{SiO_2},
\]
so one O$_2$ molecule makes one SiO$_2$ unit, and $N_1$ equals the number density of SiO$_2$ units. A rough oxide density of $2.2\ \mathrm{g/cm^3}$ gives $2.205\times10^{22}\ \mathrm{cm^{-3}}$; the value used below is $N_1=2.2\times10^{22}\ \mathrm{cm^{-3}}$. Both answers are proportional to $N_1$, so a density of $2.27\ \mathrm{g/cm^3}$ would raise them by about 3\%, enough to change their second digit.

The reaction velocity is defined by the statement that the interface consumes $kC_i$ molecules per unit area and time, where $C_i$ is the O$_2$ concentration in the oxide at the interface. Thus $k$ has the unit of a velocity, but it is not the speed at which the interface moves.

\section{First estimate by scaling}

Oxygen must cross the oxide and then react. Each process can be considered alone, with the growth speed estimated as $x/t$.

In a thick oxide, diffusion is the slow process. The concentration falls by about $C^*$ over the distance $x$, so the flux is about $DC^*/x$. Each unit volume of new oxide takes up $N_1$ molecules, hence
\[
N_1\frac{x}{t}\sim\frac{DC^*}{x},
\qquad\text{or}\qquad
x^2\sim\frac{DC^*}{N_1}\,t .
\]
For large $x$, the law (\ref{law}) becomes $x^2\approx Bt$. Comparison gives
\begin{equation}
D\sim B\frac{N_1}{C^*}. \label{scaleD}
\end{equation}

In a thin oxide, the reaction is the slow process. The concentration at the interface is then close to $C^*$ and the flux is about $kC^*$:
\[
N_1\frac{x}{t}\sim kC^*,
\qquad\text{or}\qquad
x\sim\frac{kC^*}{N_1}\,t .
\]
For small $x$, the law becomes $x\approx(B/A)(t+\tau)$. Its slope gives
\begin{equation}
k\sim\frac{B}{A}\frac{N_1}{C^*}. \label{scalek}
\end{equation}

For the numbers, $B$ and $A$ are converted to centimetres and seconds:
\[
B=\frac{0.0117\times10^{-8}\ \mathrm{cm^2}}{3600\ \mathrm{s}}
=3.25\times10^{-14}\ \mathrm{cm^2/s},
\qquad A=1.65\times10^{-5}\ \mathrm{cm}.
\]
The concentration ratio is $N_1/C^*=4.23\times10^5$. The estimates are therefore
\[
D\sim1.4\times10^{-8}\ \mathrm{cm^2/s},\qquad
k\sim8\times10^{-4}\ \mathrm{cm/s}.
\]
Numerical factors of order one remain open at this stage.

\section{Exact solution of the model}

\subsection{The oxygen flux}

Let $y$ run from the gas side of the oxide, $y=0$, to the silicon interface, $y=x$. Suppose that $D$, $k$ and $C^*$ are constant, that the film is planar, and that molecular oxygen is the only mobile species. If the concentration profile adjusts much faster than the oxide grows, it obeys the steady equation $D\,d^2C/dy^2=0$. The profile is then a straight line.

Without gas-transfer resistance, $C(0)=C^*$. At the other end $C(x)=C_i$. The flux towards the silicon is
\[
F=-D\frac{dC}{dy}=D\frac{C^*-C_i}{x}.
\]
In the steady state the interface consumes this same flux, so $F=kC_i$. Equating the two expressions and multiplying by $x/D$ gives
\[
C^*-C_i=\frac{kx}{D}C_i .
\]
Collecting the terms in $C_i$,
\begin{equation}
C_i=\frac{C^*}{1+kx/D},\qquad
F=kC_i=\frac{kC^*}{1+kx/D}. \label{flux}
\end{equation}

\subsection{The growth law}

When the oxide thickens by $dx$, it takes up $N_1\,dx$ molecules per unit area. Therefore
\[
N_1\frac{dx}{dt}=\frac{kC^*}{1+kx/D}.
\]
Multiplication by $(2D/k)(1+kx/D)/N_1$ turns this into
\begin{equation}
\left(2x+\frac{2D}{k}\right)\frac{dx}{dt}=\frac{2DC^*}{N_1}. \label{rate}
\end{equation}
The left side is the time derivative of $x^2+(2D/k)x$. Integrating from thickness $x_i$ at $t=0$ gives
\[
x^2+\frac{2D}{k}x=\frac{2DC^*}{N_1}t+x_i^2+\frac{2D}{k}x_i .
\]
This is (\ref{law}) with
\begin{equation}
A=\frac{2D}{k},\qquad B=\frac{2DC^*}{N_1},\qquad
\tau=\frac{x_i^2+Ax_i}{B}. \label{AB}
\end{equation}

\subsection{Inversion and numbers}

The second relation in (\ref{AB}) gives $D$, and the first then gives $k$:
\begin{equation}
\boxed{D=\frac{BN_1}{2C^*},\qquad
k=\frac{2D}{A}=\frac{B}{A}\frac{N_1}{C^*}.} \label{result}
\end{equation}
With the converted constants,
\begin{align*}
D&=\tfrac12(3.25\times10^{-14})(4.2308\times10^5)\ \mathrm{cm^2/s}
=6.9\times10^{-9}\ \mathrm{cm^2/s},\\
k&=\frac{2(6.875\times10^{-9})}{1.65\times10^{-5}}\ \mathrm{cm/s}
=8.3\times10^{-4}\ \mathrm{cm/s}.
\end{align*}
In micrometre units these are $D=0.69\ \mu\mathrm{m^2/s}$ and $k=8.3\ \mu\mathrm{m/s}$. The second line carries extra digits of $D$ to avoid rounding twice.

\subsection{What the two constants mean}

Equation (\ref{flux}) can be written $C^*=F(x/D+1/k)$. The oxide and the interface act as resistances $x/D$ and $1/k$ in series. They are equal at
\[
x=\frac{D}{k}=\frac A2=82.5\ \mathrm{nm},
\]
where $C_i=C^*/2$. At a thickness of 100 nm,
\[
\frac{C_i}{C^*}=\frac{1}{1+100/82.5}=0.45,
\]
so both resistances matter. The growth rate there follows from (\ref{rate}):
\[
\frac{dx}{dt}=\frac{B}{A+2x}
=\frac{0.0117}{0.165+0.200}\ \mu\mathrm{m/h}=32\ \mathrm{nm/h}.
\]

The growth curve does not determine $C^*$. Equation (\ref{AB}) contains $D$, $k$ and $C^*$ through the combinations $D/k$ and $DC^*$ alone. Halving $C^*$ while doubling $D$ and $k$ changes neither. An error in the assumed solubility therefore passes directly into both answers: if the true $C^*$ is 10\% higher, the true $D$ and $k$ are 9\% lower. The ratio $D/k$ is unaffected.

\section{Comparison of the estimate with the solution}

The scaling estimate (\ref{scaleD}) is twice the diffusivity in (\ref{result}), while the estimate (\ref{scalek}) agrees with the reaction velocity. The difference comes from replacing $dx/dt$ by $x/t$. If $x$ grows as $t^n$, then $dx/dt=nx/t$. Linear growth has $n=1$, so the replacement costs nothing. Parabolic growth has $n=1/2$, and the estimate needs twice the true flux, hence twice the true $D$.

Between the limits the local exponent follows from the law itself. With $s=t+\tau=(x^2+Ax)/B$,
\begin{equation}
n=\frac{s}{x}\frac{dx}{ds}
=\frac{x^2+Ax}{Bx}\,\frac{B}{A+2x}
=\frac{x+A}{2x+A}. \label{exponent}
\end{equation}
This tends to 1 for $x\ll A$ and to $1/2$ for $x\gg A$. At 100 nm it is $265/365=0.73$, well away from either limit.

The distinction matters when constants are read from a single thickness. Dividing (\ref{law}) by $s$ in two ways gives
\[
\frac{x^2}{s}=B\frac{x}{x+A},\qquad
\frac{x}{s}=\frac BA\,\frac{A}{x+A}.
\]
Here $s$ is the shifted time $t+\tau$, not the furnace time alone. If a 100 nm film were treated as purely parabolic in $s$, the inferred $B$, and with it $D$, would be $100/265=0.38$ of the correct value. If it were treated as purely linear, the inferred $B/A$, and with it $k$, would be $165/265=0.62$ of the correct value. Fitting both terms of (\ref{law}), with $\tau$ included, to a range of thicknesses avoids this bias, provided that all the thicknesses lie beyond the fast initial stage discussed below, where the law holds. The terms $x^2$ and $Ax$ are equal at $x=A$. A range that extends well to both sides of $A$ helps to separate the two constants, because each term then dominates in part of the data. Data confined to $x\ll A/2$ mainly fix $k$, and data confined to $x\gg A/2$ mainly fix $D$, once $C^*$ is given.

\section{Are the approximations justified?}

\subsection{Steady profile}

Oxygen diffuses across 100 nm in a time of order $x^2/D=0.015$ s. At the growth rate found for 100 nm, the oxide would need about $x/(dx/dt)=3$ h to grow by another 100 nm; because growth slows, it actually needs about 4 h. The profile thus has ample time to become straight.

The moving interface also leaves some dissolved oxygen behind in the new oxide. The arriving flux must supply
\[
kC_i+C_i\frac{dx}{dt}=kC_i\left(1+\frac{C_i}{N_1}\right),
\]
where $dx/dt=kC_i/N_1$ was used. The relative correction is at most $C^*/N_1=2.4\times10^{-6}$.

A numerical test drops the steady-profile assumption. It solves the time-dependent diffusion equation with a moving interface, using the recovered $D$ and $k$. The oxide starts 23.0 nm thick, filled uniformly to $C^*$, and grows for 10 h to 275.5 nm. Fitting (\ref{law}) to the computed thicknesses returns $A=0.1650\ \mu$m and $B=0.01170\ \mu\mathrm{m^2/h}$, the values from which $D$ and $k$ were obtained. This confirms the inversion within the model; it does not show that a real oxide obeys the model.

\subsection{Gas-transfer resistance}

Let $C_0$ now be the concentration just inside the outer oxide surface, and let the gas supply the flux $F=h(C^*-C_0)$. The three equal fluxes give
\[
C^*-C_0=\frac Fh,\qquad C_0-C_i=\frac{Fx}{D},\qquad C_i=\frac Fk .
\]
Their sum is $C^*=F(1/h+x/D+1/k)$. Compared with the earlier result, $1/k$ has been replaced by $1/k+1/h$. Hence $B$ and $D$ are unchanged, while the velocity recovered from $A$ is
\begin{equation}
k_{\mathrm{app}}=\frac{kh}{k+h},\qquad
k=\frac{k_{\mathrm{app}}}{1-k_{\mathrm{app}}/h}. \label{kapp}
\end{equation}
For a deliberately slow film with $h=3k$, the first formula gives $k_{\mathrm{app}}=0.75k$. The transient calculation with this film, fitted in the same way, also gives $0.7500k$.

To estimate the part of $h$ that comes from the gas, assume that the oxide surface is in equilibrium with the gas touching it, and write the flux on the gas side as $h_g(C_g-C_s)$, where $C_g$ and $C_s$ are the gas concentrations far from the surface and at it. By Henry's law, the dissolved concentration is proportional to the gas concentration, so $C_s=C_0C_g/C^*$. Then
\[
h_g(C_g-C_s)=h_g\frac{C_g}{C^*}(C^*-C_0),
\qquad h=h_g\frac{C_g}{C^*}.
\]
The ideal gas has $C_g=p/(k_BT)=5.76\times10^{18}\ \mathrm{cm^{-3}}$, where $p$ is the pressure, $T$ the temperature and $k_B$ Boltzmann's constant. Such a diffusion film belongs to oxygen diluted by another gas; pure oxygen has no second gas to form one, so a film is included here only as a cautious assumption. A rough value $h_g=1\ \mathrm{cm/s}$ gives $h=111\ \mathrm{cm/s}$. By (\ref{kapp}), neglecting the film changes $k$ by $7.5\times10^{-4}\,\%$. Even an $h_g$ a hundred times smaller would change it by less than 0.1\%. The neglect is therefore justified for transport in the gas; the estimate does not test for a separate barrier to entry at the oxide surface.

\subsection{The fast initial growth}

The offset $\tau$ is far more important. With $\tau=0.37$ h, the law assigns a thickness of 23.0 nm to $t=0$. This offset stands in for an early stage in which dry oxide grows faster than the model allows. It does not describe that stage.

Suppose that $\tau$ were omitted when fitting the growth curve. The correct relation is $t=x^2/B+(A/B)x-\tau$, but the fit has just two terms, $x^2$ and $x$. It must imitate the missing constant $-\tau$ by an added $\alpha x^2+\beta x$. With $S_m=\sum x^m$ over the data, least squares in $t$ requires
\[
\alpha S_4+\beta S_3=-\tau S_2,\qquad
\alpha S_3+\beta S_2=-\tau S_1,
\]
whose solution is
\[
\alpha=\tau\frac{S_1S_3-S_2^2}{S_2S_4-S_3^2},\qquad
\beta=-\tau\frac{S_1S_4-S_2S_3}{S_2S_4-S_3^2}.
\]
For differing positive thicknesses, the Cauchy--Schwarz inequality gives $S_2^2<S_1S_3$ and $S_3^2<S_2S_4$. These mean $S_2/S_1<S_3/S_2<S_4/S_3$, and so $S_2S_3<S_1S_4$. Thus $\alpha>0$ and $\beta<0$: the fitted $1/B$ is too large and the fitted $A/B$ too small. At fixed $C^*$, $D$ comes out too low. The velocity $k$ comes out too high as long as the fitted $A/B$ stays positive. Data confined to early times, such as 0.1 to 1 h here, can even make the fitted $A/B$ negative, and the resulting $k$ then has no physical meaning.

For the computed thicknesses at 0.5 to 10 h, in steps of 0.25 h, the fit without $\tau$ gives $A=0.097\ \mu$m and $B=0.0102\ \mu\mathrm{m^2/h}$. Relative to the values in (\ref{result}), $D$ falls by 13\% and $k$ rises by 48\%. These percentages belong to this set of times and to least squares in $t$.

\subsection{Real wafers}

The constants used here are of the size usual for dry oxidation of (111) silicon near atmospheric pressure. Measured linear rates in dry oxygen rise less than in proportion to the pressure, so the first-order $k$ is an effective value for this pressure and should not be carried to others. On (100) silicon the linear rate is lower by a rough factor of 1.7. With $D$ and $C^*$ held fixed, this gives $k\approx4.9\times10^{-4}\ \mathrm{cm/s}$ and raises $A$ by the same factor. Temperature matters as well. Rough activation energies are 1.2 eV for $B$ and 2.0 eV for $B/A$; at fixed $C^*$, a furnace 5 K hotter raises $D$ by 4\% and $k$ by 7\%. Device oxides only a few nanometres thick lie below the 23 nm starting point, where real dry growth breaks the model's assumptions, and the recovered constants should not be used to predict their growth. The 23 nm is only the intercept of the law extrapolated to $t=0$, not a sharp boundary: the fast stage fades gradually and can persist above it, so films not much thicker than this can bias a fit even when $\tau$ is included. For thicker films, the treatment of the early stage can still affect the answer strongly: the 48\% shift in $k$ found above came from thicknesses between about 48 and 275 nm. The size of the shift depends on the range of thicknesses used. The main numerical values are listed in the numerical output.

\section*{Computed values}
\begin{verbatim}
INPUTS (A, B, tau: rough typical values)
Temperature: 1273.15 K
Oxygen pressure: 760 Torr
A: 0.165 um
B: 0.0117 um^2/h
tau: 0.37 h
Assumed solubility C*: 5.20e+16 cm^-3
N1 used: 2.20e+22 cm^-3
N1 from density 2.2 g/cm^3: 2.205e+22 cm^-3
RECOVERY
A converted: 1.650e-05 cm
B converted: 3.250e-14 cm^2/s
N1/C*: 4.2308e+05
Diffusivity D: 6.875e-09 cm^2/s = 0.688 um^2/s
Reaction velocity k: 8.333e-04 cm/s = 8.33 um/s
Equal-resistance thickness A/2: 82.5 nm
TRANSIENT TEST
Starting thickness from tau: 23.0 nm
Final thickness after 10 h: 275.5 nm
A fitted to simulation: 0.16500 um
B fitted to simulation: 0.011700 um^2/h
Time to 100 nm, simulation: 1.895 h
Time to 100 nm, growth law: 1.895 h
Growth rate at 100 nm, simulation: 32.05 nm/h
Growth rate at 100 nm, growth law: 32.05 nm/h
Ci/C* at 100 nm: 0.452
Half C*, double D and k: max change in x 2.2e-07
Slow film h=3k: apparent k/k, simulation 0.7500
Slow film h=3k: apparent k/k, series rule 0.7500
NEGLECTED EFFECTS
Gas-side coefficient, rough: 1.0 cm/s
Oxygen concentration in gas: 5.76e+18 cm^-3
h referred to oxide: 111 cm/s
Gas-film correction to k: 7.5e-04 percent
Quasi-steady ratio C*/N1: 2.36e-06
Diffusion time across 100 nm: 1.45e-02 s
Fit with tau=0 uses times 0.5 to 10 h in steps of 0.25 h
Fit with tau=0: A 0.097 um, B 0.01020 um^2/h
Fit with tau=0: D change -12.8 percent
Fit with tau=0: k change 47.8 percent
Rough (111)/(100) factor in k: 1.7
Rough k on (100): 4.90e-04 cm/s
Rough energies: B 1.2 eV, B/A 2.0 eV
Furnace 5 K hotter: D +4.4 percent
Furnace 5 K hotter: k +7.4 percent
\end{verbatim}
